# Unbiased backscattering estimates when a simulation stops at k events: a program that tests the result

```python
"""
Result under test: histories are independent and each backscatters with
probability p (0 < p < 1). A run stops at its k-th backscattered ion, after N histories.
Then E[k/N] > p, whereas E[(k-1)/(N-1)] = p for k >= 2.
Symbols: p backscattering probability, k target count, N histories at the stop.
"naive" means k/N; "corrected" means (k-1)/(N-1).
The reference law of N is built history by history as a Markov chain.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import comb


def run_chain(k, p, steps):
    """Return P(N=n) for n=0..steps, and P(still running with count j) for j<k."""
    running = np.zeros(k)
    running[0] = 1.0
    stop_law = np.zeros(steps + 1)
    for n in range(1, steps + 1):
        stop_law[n] = running[-1] * p
        promoted = running[:-1] * p
        running = running * (1 - p)
        running[1:] += promoted
    return stop_law, running


def naive_mean_formula(k, p):
    integral = quad(lambda t: t**(k - 1) / (p + (1 - p) * t), 0, 1,
                    epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return p * k * integral


# Means, variance and conditional probability from the Markov chain
steps = 3000
n = np.arange(1, steps + 1, dtype=float)
for p_test in (0.04, 0.3, 0.8):
    for k_test in (1, 2, 3, 10):
        law = run_chain(k_test, p_test, steps)[0][1:]
        assert abs(law.sum() - 1) < 1e-10
        # compare only where n >= k, the support of the law
        ok = n >= k_test
        formula = (comb(n[ok] - 1, k_test - 1) * p_test**k_test
                   * (1 - p_test)**(n[ok] - k_test))
        assert np.allclose(law[ok], formula, rtol=1e-9, atol=1e-15)
        naive = np.sum(law * k_test / n)
        assert naive > p_test + 1e-4
        assert abs(naive - naive_mean_formula(k_test, p_test)) < 1e-9
        if k_test == 1:
            log_mean = -p_test * np.log(p_test) / (1 - p_test)
            assert abs(naive - log_mean) < 1e-9
            continue
        assert naive < p_test * k_test / (k_test - 1)
        m, w = n[1:], law[1:]
        u = (k_test - 1) / (m - 1)
        assert abs(np.sum(w * u) - p_test) < 1e-10
        gap = np.sum(w * (m - k_test) / (m * (m - 1)))
        assert abs(gap - (naive - p_test)) < 1e-10
        # joint probability: first history backscatters and the run stops at n
        shorter = run_chain(k_test - 1, p_test, steps)[0]
        joint = p_test * shorter[1:steps]
        assert np.allclose(joint, u * w, rtol=1e-9, atol=1e-15)
        if k_test >= 3:
            keep = m >= k_test
            mk, wk, uk = m[keep], w[keep], u[keep]
            variance = np.sum(wk * (uk - p_test)**2)
            estimated = np.sum(wk * uk * (1 - uk) / (mk - 2))
            assert abs(variance - estimated) < 1e-10

# Worked example: round model parameters
p, k = 0.04, 10
fluence = 1e15          # cm^-2
N_run = 201
law = run_chain(k, p, steps)[0][k:]
n = np.arange(k, steps + 1, dtype=float)
naive, corrected = k / n, (k - 1) / (n - 1)
mean_N = np.sum(law * n)
assert abs(mean_N - k / p) < 1e-7
mean_naive, mean_corr = np.sum(law * naive), np.sum(law * corrected)
sd_naive = np.sqrt(np.sum(law * (naive - mean_naive)**2))
sd_corr = np.sqrt(np.sum(law * (corrected - mean_corr)**2))
bias = mean_naive - p
runs_equal = (sd_naive / bias)**2
u_run = (k - 1) / (N_run - 1)
error_run = np.sqrt(u_run * (1 - u_run) / (N_run - 2))
prob_naive_low = np.sum(law[naive < p])

# Fixed number of histories: the count is random instead
M = 250
count_law = run_chain(M + 1, p, M)[1]
counts = np.arange(M + 1)
fixed_plain = np.sum(count_law * counts / M)
fixed_minus = np.sum(count_law * (counts - 1) / (M - 1))
assert abs(fixed_plain - p) < 1e-12
assert abs(fixed_minus - (M * p - 1) / (M - 1)) < 1e-12
assert fixed_minus < p

# A cap on the number of histories
cap = 300
capped_law, unfinished = run_chain(k, p, cap)
finished = capped_law[k:]
n_cap = np.arange(k, cap + 1)
part = np.sum(finished * (k - 1) / (n_cap - 1))
discard_mean = part / finished.sum()
keep_mean = part + np.sum(unfinished * np.arange(k) / cap)
assert discard_mean > p + 1e-3
assert abs(keep_mean - p) < 1e-12

# Parallel workers: histories finish in an order different from launch order
rng = np.random.default_rng(20240)
runs, workers, per_worker = 4000, 32, 40
short = 0.3             # mean duration, backscattered over stopped ion


def histories_at_stop(times, hit, horizon):
    hit_times = np.where(hit, times, np.inf)
    stop = np.partition(hit_times, k - 1, axis=1)[:, k - 1]
    assert np.all(stop < horizon)
    return np.sum(times <= stop[:, None], axis=1)


def parallel_runs(duration_ratio):
    hit = rng.random((runs, workers, per_worker)) < p
    duration = np.where(hit, duration_ratio, 1.0)
    duration *= rng.uniform(0.5, 1.5, hit.shape)
    finish = np.cumsum(duration, axis=2)
    finish += 1e-6 * np.arange(workers)[None, :, None]
    start = finish - duration
    horizon = finish[:, :, -1].min(axis=1)
    flat = (runs, workers * per_worker)
    hit = hit.reshape(flat)
    by_finish = histories_at_stop(finish.reshape(flat), hit, horizon)
    by_launch = histories_at_stop(start.reshape(flat), hit, horizon)
    return by_finish, by_launch


def mean_and_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


N_finish, N_launch = parallel_runs(short)
finish_mean, finish_err = mean_and_error((k - 1) / (N_finish - 1))
launch_mean, launch_err = mean_and_error((k - 1) / (N_launch - 1))
launch_naive, launch_naive_err = mean_and_error(k / N_launch)
N_equal, _ = parallel_runs(1.0)
equal_mean, equal_err = mean_and_error((k - 1) / (N_equal - 1))
assert finish_mean - p > 5 * finish_err
assert abs(launch_mean - p) < 4 * launch_err
assert abs(launch_naive - mean_naive) < 4 * launch_naive_err
assert abs(equal_mean - p) < 4 * equal_err

# Crude scale of target changes, which alter p itself
lattice_cm = physical_constants["lattice parameter of silicon"][0] * 100
si_density = 8 / lattice_cm**3
layer_nm, oxide_nm = 10.0, 1.0
boron_ratio = fluence / (si_density * layer_nm * 1e-7)
oxide_share = oxide_nm / layer_nm

print(f"Backscattering probability p: {p:.4f}")
print(f"Target count k: {k}")
print(f"Fluence: {fluence:.2e} cm^-2")
print(f"Mean number of histories: {mean_N:.1f}")
print(f"One run, histories N: {N_run}")
print(f"One run, k/N: {k / N_run:.5f}")
print(f"One run, (k-1)/(N-1): {u_run:.5f}")
print(f"One run, standard error of (k-1)/(N-1): {error_run:.5f}")
print(f"Mean of k/N: {mean_naive:.6f}")
print(f"Mean of (k-1)/(N-1): {mean_corr:.6f}")
print(f"Bias of k/N: {bias:.6f}")
print(f"Relative bias of k/N: {100 * bias / p:.2f} %")
print(f"Upper bound p k/(k-1): {p * k / (k - 1):.6f}")
print(f"Standard deviation of k/N: {sd_naive:.5f}")
print(f"Standard deviation of (k-1)/(N-1): {sd_corr:.5f}")
print(f"Probability that k/N is below p: {prob_naive_low:.4f}")
print(f"Averaged runs where bias = standard error: {runs_equal:.1f}")
for kk in (1, 2, 5, 10, 101):
    rel = 100 * (naive_mean_formula(kk, p) / p - 1)
    print(f"Relative bias of k/N at k={kk}: {rel:.3f} %")
print(f"True backscattered fluence: {p * fluence:.3e} cm^-2")
print(f"Mean backscattered fluence from k/N: {mean_naive * fluence:.3e} cm^-2")
print(f"Mean error in backscattered fluence: {bias * fluence:.3e} cm^-2")
print(f"True fluence not backscattered: {(1 - p) * fluence:.3e} cm^-2")
print(f"Relative error, fluence not backscattered: {-100 * bias / (1 - p):.3f} %")
print(f"Fixed number of histories M: {M}")
print(f"Fixed M, mean of K/M: {fixed_plain:.6f}")
print(f"Fixed M, mean of (K-1)/(M-1): {fixed_minus:.6f}")
print(f"Cap on histories: {cap}")
print(f"Probability of reaching cap unfinished: {unfinished.sum():.4f}")
print(f"Corrected mean, unfinished runs discarded: {discard_mean:.6f}")
print(f"Corrected mean, unfinished runs kept as K/cap: {keep_mean:.6f}")
print(f"Parallel workers: {workers}; simulated runs: {runs}")
print(f"Duration ratio, backscattered/stopped: {short:.2f}")
print(f"Completion order, mean: {finish_mean:.5f} +/- {finish_err:.5f}")
print(f"Completion order, bias: {100 * (finish_mean / p - 1):.1f} %")
print(f"Launch order, mean: {launch_mean:.5f} +/- {launch_err:.5f}")
print(f"Equal durations, mean: {equal_mean:.5f} +/- {equal_err:.5f}")
print(f"Silicon atomic density: {si_density:.3e} cm^-3")
print(f"Layer thickness: {layer_nm:.1f} nm; oxide: {oxide_nm:.1f} nm")
print(f"Implanted boron per silicon atom: {100 * boron_ratio:.2f} %")
print(f"Oxide share of layer: {100 * oxide_share:.1f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Backscattering probability p: 0.0400
Target count k: 10
Fluence: 1.00e+15 cm^-2
Mean number of histories: 250.0
One run, histories N: 201
One run, k/N: 0.04975
One run, (k-1)/(N-1): 0.04500
One run, standard error of (k-1)/(N-1): 0.01470
Mean of k/N: 0.044225
Mean of (k-1)/(N-1): 0.040000
Bias of k/N: 0.004225
Relative bias of k/N: 10.56 %
Upper bound p k/(k-1): 0.044444
Standard deviation of k/N: 0.01514
Standard deviation of (k-1)/(N-1): 0.01378
Probability that k/N is below p: 0.4554
Averaged runs where bias = standard error: 12.8
Relative bias of k/N at k=1: 235.300 %
Relative bias of k/N at k=2: 80.392 %
Relative bias of k/N at k=5: 23.394 %
Relative bias of k/N at k=10: 10.562 %
Relative bias of k/N at k=101: 0.959 %
True backscattered fluence: 4.000e+13 cm^-2
Mean backscattered fluence from k/N: 4.422e+13 cm^-2
Mean error in backscattered fluence: 4.225e+12 cm^-2
True fluence not backscattered: 9.600e+14 cm^-2
Relative error, fluence not backscattered: -0.440 %
Fixed number of histories M: 250
Fixed M, mean of K/M: 0.040000
Fixed M, mean of (K-1)/(M-1): 0.036145
Cap on histories: 300
Probability of reaching cap unfinished: 0.2370
Corrected mean, unfinished runs discarded: 0.044441
Corrected mean, unfinished runs kept as K/cap: 0.040000
Parallel workers: 32; simulated runs: 4000
Duration ratio, backscattered/stopped: 0.30
Completion order, mean: 0.04473 +/- 0.00029
Completion order, bias: 11.8 %
Launch order, mean: 0.03987 +/- 0.00022
Equal durations, mean: 0.04059 +/- 0.00022
Silicon atomic density: 4.994e+22 cm^-3
Layer thickness: 10.0 nm; oxide: 1.0 nm
Implanted boron per silicon atom: 2.00 %
Oxide share of layer: 10.0 %
ALL CHECKS PASSED
```
